\section*{Flat bands of chiral twisted bilayer graphene at the second magic coupling}

\textbf{Student.} A band that is flat at every momentum needs infinitely many conditions. One coupling $\alpha$ cannot meet them all.

\textbf{Lecturer.} It can when the equation is holomorphic. Take one valley of a continuum model of twisted bilayer graphene. Tunnelling between equal sublattices is zero, $w_0=0$, and tunnelling between unequal ones has strength $w_1$. Lengths are in units of $1/k_\theta$ and energies in units of $\hbar v k_\theta$, where $k_\theta=2K_D\sin(\theta/2)$, $K_D=4\pi/(3a)$, and $\alpha=w_1/(\hbar v k_\theta)$. On sublattices $A$ and $B$, each with two layer components,
\begin{equation}
H=\begin{pmatrix}0&D^\dagger\\ D&0\end{pmatrix},\quad
D=\begin{pmatrix}-2i\bar\partial&\alpha U(\mathbf r)\\ \alpha U(-\mathbf r)&-2i\bar\partial\end{pmatrix},\quad \bar\partial=\tfrac12(\partial_x+i\partial_y).
\end{equation}
With $\omega=e^{2\pi i/3}$,
\begin{equation}
U=e^{-i\mathbf q_1\cdot\mathbf r}+\omega e^{-i\mathbf q_2\cdot\mathbf r}+\bar\omega e^{-i\mathbf q_3\cdot\mathbf r},
\end{equation}
$\mathbf q_1=(0,-1)$ and $\mathbf q_{2,3}=(\pm\sqrt3/2,1/2)$. The moir\'e vectors are $\mathbf a_{1,2}=\frac{4\pi}{3}(\pm\sqrt3/2,1/2)$. I use the same letter for a vector and its complex number, so $z=x+iy$ and $k=k_x+ik_y$.

\textbf{Student.} Which angle are we discussing?

\textbf{Lecturer.} The second magic value, $\alpha=2.221$. With an assumed lattice constant $a=0.25$ nm, an assumed $w_1=0.11$ eV and an assumed velocity $v=9 \times 10^{5}$ m/s, the definition of $\alpha$ gives $\theta=0.29$ degrees in this model.

\textbf{Student.} And the Bloch condition?

\textbf{Lecturer.} Since $U(\mathbf r+\mathbf a_i)=\omega U(\mathbf r)$, it reads
\begin{equation}
\psi_k(\mathbf r+\mathbf a_i)=e^{i\mathbf k\cdot\mathbf a_i}\,\mathrm{diag}(1,\bar\omega)\,\psi_k(\mathbf r).
\end{equation}
At $\alpha=0$ the zero modes of $D$ are $(1,0)$ at $K$, where $k=0$, and $(0,1)$ at $K'$, where $k=i$, up to reciprocal vectors.

\textbf{Student.} Tunnelling could remove them.

\textbf{Lecturer.} Rotation prevents that. Let $R$ rotate by $2\pi/3$. Then $U(R\mathbf r)=\omega U(\mathbf r)$, and $D$ maps functions with $\psi(R\mathbf r)=\lambda\psi(\mathbf r)$ to functions with eigenvalue $\omega\lambda$. At $K$ and $\alpha=0$, the map from sector $1$ to sector $\omega$ has the kernel $(1,0)$ and no cokernel, so its index is 1. Tunnelling is a bounded term and leaves the index of this elliptic operator unchanged. Hence a zero mode $\psi_K$ with $\psi_K(R\mathbf r)=\psi_K(\mathbf r)$ exists for every $\alpha$, even complex. Direct substitution shows that $(\psi_{K,2}(-\mathbf r),-\psi_{K,1}(-\mathbf r))$ is a zero mode at $K'$.

\subsection*{First derivation: a zero in real space}

\textbf{Student.} That gives two momenta. How do you reach the others?

\textbf{Lecturer.} $D$ differentiates only with respect to $\bar z$. If $f$ is meromorphic, then away from its poles
\begin{equation}
D(f\psi_K)=f\,D\psi_K=0 .
\end{equation}

\textbf{Student.} A holomorphic $f$ with Bloch phases is bounded, so Liouville's theorem makes it constant. You stay at $K$.

\textbf{Lecturer.} So $f$ needs a pole, and $\psi_K$ must vanish there. Consider the Bernal stacking point $\mathbf r_0=(4\pi/(3\sqrt3),0)$, where $U(\mathbf r_0)=3$ and $U(-\mathbf r_0)=0$. Because $R\mathbf r_0=\mathbf r_0+\mathbf a_2$, rotation and translation give
\begin{equation}
\psi_{K,2}(\mathbf r_0)=\psi_{K,2}(R\mathbf r_0)=\bar\omega\,\psi_{K,2}(\mathbf r_0)=0 .
\end{equation}

\textbf{Student.} The first component is still a complex number. One real $\alpha$ tunes only its real part.

\textbf{Lecturer.} The number is real. If $(\psi_1,\psi_2)(x,y)$ is a zero mode, so is $(\overline{\psi_1},-\overline{\psi_2})(x,-y)$, with the same Bloch condition at $K$. Let the kernel at $K$ be one-dimensional, and scale $\psi_K$ so that the cell average of $\psi_{K,1}$ is 1. The two solutions then coincide, and $\psi_{K,1}$ is real on the line $y=0$, which contains $\mathbf r_0$. A sign change in $\alpha$ therefore forces a zero.

\textbf{Student.} Show me the sign change.

\textbf{Lecturer.} Expand in plane waves. Layer 1 has wavevectors $k+G$ and layer 2 has $k+q_1+G$, with $G=m(q_2-q_1)+n(q_3-q_1)$. Keep $m$ and $n$ from $-6$ to 6. Let $D_1$ and $D_2$ be the diagonal matrices of these wavevectors, and let $C$ be the matrix of $U(-\mathbf r)$; that of $U(\mathbf r)$ is $C^{T}$. Eliminating layer 2 leaves
\begin{equation}
M_k\psi_1=0,\qquad M_k=D_1-\alpha^2C^{T}D_2^{-1}C .
\label{eq:M}
\end{equation}
Let $e_0$ be the unit vector of the plane wave $G=0$. At $K$ the scaling turns this into $(M_0+e_0e_0^{T})\psi_1=e_0$. The resulting $\psi_{K,1}(\mathbf r_0)$ has opposite signs at $\alpha=2.21$ and $\alpha=2.23$, and linear interpolation puts the zero at $\alpha=2.22$. I take these signs over to the full operator.

\textbf{Student.} Dividing by $z-z_0$ may still leave a singularity, since $\psi_K$ is not holomorphic.

\textbf{Lecturer.} At $\mathbf r_0$ the zero-mode equation gives $\bar\partial\psi_K=0$, because $\psi_K$ vanishes there. So $\psi_K=c\,(z-z_0)+O(|z-z_0|^2)$, and $f\psi_K$ is bounded if $f$ has a simple pole at $z_0$. A point source in $D(f\psi_K)$ would need an unbounded function, so the equation holds at $z_0$ too.

\textbf{Student.} Now give me $f$.

\textbf{Lecturer.} Set $\tau=a_2/a_1=\omega$ and use
\begin{equation}
\vartheta_1(u)=2\sum_{n\ge0}(-1)^n e^{i\pi\tau(n+1/2)^2}\sin[(2n+1)\pi u].
\end{equation}
It has simple zeros at $u=m+n\tau$ with integer $m,n$, and it obeys $\vartheta_1(u+1)=-\vartheta_1(u)$ and $\vartheta_1(u+\tau)=-e^{-i\pi\tau-2\pi iu}\vartheta_1(u)$. Define
\begin{equation}
f_k(z)=e^{i(\mathbf k\cdot\mathbf a_1)z/a_1}\,
\frac{\vartheta_1\!\big((z-z_0)/a_1-\kappa\big)}{\vartheta_1\!\big((z-z_0)/a_1\big)} .
\end{equation}
A shift by $a_1$ gives $e^{i\mathbf k\cdot\mathbf a_1}$. A shift by $a_2$ gives $e^{i\tau\mathbf k\cdot\mathbf a_1+2\pi i\kappa}$, which must equal $e^{i\mathbf k\cdot\mathbf a_2}$. Hence
\begin{equation}
\kappa=\frac{\mathbf k\cdot\mathbf a_2-\tau\,\mathbf k\cdot\mathbf a_1}{2\pi}
=-\frac{i\mathcal A\,k}{2\pi a_1},\qquad \mathcal A=\mathrm{Im}(\bar a_1a_2).
\end{equation}
So $\psi_k=f_k\psi_K$ is a zero mode on sublattice $A$ for every $k$. The function $\overline{\psi_k(-\mathbf r)}$ solves $D^\dagger\chi=0$ at the same $k$, which gives the flat band on sublattice $B$.

\textbf{Student.} Flatness alone says nothing about geometry.

\textbf{Lecturer.} The formula for $f_k$ does. In the cell function $u_k=e^{-i\mathbf k\cdot\mathbf r}\psi_k$ all terms in $\bar k$ cancel:
\begin{equation}
u_k=\exp\!\Big[\frac{ik}{2}\Big(\frac{\bar a_1}{a_1}z-\bar z\Big)\Big]
\frac{\vartheta_1((z-z_0)/a_1-\kappa)}{\vartheta_1((z-z_0)/a_1)}\,\psi_K .
\end{equation}
Write $N=\langle u_k|u_k\rangle$ and $\hat u=u_k/\sqrt N$. My conventions are $A_j=i\langle\hat u|\partial_j\hat u\rangle$, $\Omega=\partial_xA_y-\partial_yA_x$ and $C=\frac1{2\pi}\int\Omega\,d^2k$, with derivatives taken in $\mathbf k$. The metric is $g_{ij}=\mathrm{Re}\langle\partial_i\hat u|(1-P)|\partial_j\hat u\rangle$ with $P=|\hat u\rangle\langle\hat u|$. Since $\partial_yu_k=i\partial_xu_k$, we get $A_x=\frac12\partial_y\ln N$ and $A_y=-\frac12\partial_x\ln N$, so
\begin{equation}
\Omega=-\tfrac12\nabla_k^2\ln N,\qquad \mathrm{tr}\,g=\tfrac12\nabla_k^2\ln N=|\Omega| .
\end{equation}

\textbf{Student.} And the integer?

\textbf{Lecturer.} Take reciprocal vectors with $\mathbf b_i\cdot\mathbf a_j=2\pi\delta_{ij}$. Adding $b_2$ to $k$ raises $\kappa$ by 1, and adding $b_1$ lowers it by $\tau$. The theta rules give
\begin{equation}
f_{k+b_2}=-f_k,\qquad f_{k+b_1}=-e^{-i\pi\tau+2\pi iz_0/a_1}\,e^{2\pi i\kappa}f_k .
\end{equation}
After normalisation the second factor has the phase $2\pi\,\mathrm{Re}\,\kappa$ plus a constant. A phase $\phi$ in $\hat u$ changes $\mathbf A$ by $-\nabla\phi$. Around the Brillouin zone the two edges parallel to $\mathbf b_2$ therefore leave $-2\pi$, and the other two cancel. So $C=-1$ on $A$. The $B$ band follows by complex conjugation at fixed $k$, which reverses $\Omega$, so there $C=+1$.

\subsection*{Second derivation: counting in momentum space}

\textbf{Student.} I distrust a proof that hangs on one lucky point in space. Can you do without it?

\textbf{Lecturer.} Yes. Forget $\mathbf r_0$ and the theta functions. Let $D_k=D+k$ act on cell functions that obey the Bloch condition of $K$. A zero mode at $k$ exists exactly when $-k$ is an eigenvalue of $D$. Multiplication by $e^{i\mathbf G\cdot\mathbf r}$ shifts the spectrum by $G$, so the spectrum is periodic. At $\alpha=0$ it holds two simple eigenvalues per Brillouin zone, which correspond to $K$ and $K'$.

\textbf{Student.} Tunnelling moves eigenvalues.

\textbf{Lecturer.} These two cannot move, by the index argument. To exclude others, fix any $k_0$ other than $K$ and $K'$, modulo reciprocal vectors. Let $V$ be the tunnelling part of $D$ divided by $\alpha$. Then
\begin{equation}
D_{k_0}(\alpha)=D_{k_0}(0)\,(1+\alpha T),\qquad T=D_{k_0}(0)^{-1}V .
\end{equation}
$T$ is compact, so a zero mode at $k_0$ occurs only for $\alpha$ in a discrete set $S(k_0)$ of the complex plane. Any $\alpha$ outside $S(k_0)$ can be joined to $0$ by a path that avoids this set.

\textbf{Student.} What does the path buy you?

\textbf{Lecturer.} Along it $-k_0$ is never in the spectrum, so $D$ has a compact resolvent and discrete eigenvalues. Modulo reciprocal vectors they live on a torus, which has no edge to escape through. Their number, counted with multiplicity, stays 2, and $K$ and $K'$ use up both. So for $\alpha\notin S(k_0)$ there is no zero mode at any third momentum. Read it backwards:
\begin{equation}
\text{a zero mode at one }k\neq K,K'\ \Longrightarrow\ \text{a zero mode at every }k .
\end{equation}

\textbf{Student.} So one generic momentum decides. Does it decide for $\alpha=2.221$?

\textbf{Lecturer.} Use $M_k$ from equation~(\ref{eq:M}) on the same plane waves at $\mathbf k=(0.3,0.2)$ and at $\mathbf k=(-0.4,0.3)$. At both momenta its lowest singular value at $\alpha=2.221$ is less than one twentieth of the lowest one at $\alpha=1.8$, and less than one twentieth of the second one at $\alpha=2.221$. I take this as a single zero mode at a magic value that rounds to $2.221$. The theorem then supplies the other momenta.

\textbf{Student.} You have no formula for $u_k$ now. The geometry should be lost.

\textbf{Lecturer.} Differentiate $D_ku_k=0$ with respect to $\bar k$. Because $D_k$ does not contain $\bar k$, the vector $\partial_{\bar k}u_k$ lies in the same one-dimensional kernel, and
\begin{equation}
(1-P)(\partial_x+i\partial_y)\hat u=0 .
\end{equation}
With $w=(1-P)\partial_x\hat u$ this means $(1-P)\partial_y\hat u=iw$. Hence $\mathrm{tr}\,g=2\langle w|w\rangle$ and $\Omega=-2\,\mathrm{Im}\langle w|iw\rangle=-2\langle w|w\rangle$, so again $\mathrm{tr}\,g=|\Omega|$.

\textbf{Student.} The Chern number needs boundary phases, surely.

\textbf{Lecturer.} Counting replaces them. Move $\alpha$ slightly off the magic value. Eliminating all other states leaves, for each $k$, a linear map $E_k$ from the magic kernel of $D_k$ to the magic kernel of $D_k^\dagger$. It vanishes exactly where $D_k$ keeps a zero mode, which is at $K$ and $K'$. Since $D_k$ is holomorphic in $k$, each simple zero winds by $+1$. The total winding of a map between two line bundles is the difference of their Chern numbers:
\begin{equation}
C_B-C_A=2 .
\end{equation}
Conjugation at fixed $k$ gives $C_B=-C_A$, so $C_A=-1$ and $C_B=+1$. The two protected Dirac points fix the topology of the flat bands.

\subsection*{What each route assumes}

\textbf{Student.} List the premises, so that I know what to attack.

\textbf{Lecturer.} Both routes assume the one-valley continuum model with $w_0=0$, the threefold rotation that protects $K$ and $K'$, and a one-dimensional kernel of $D_k$ for each $k$ at the magic value.

The first route also assumes that $\psi_{K,1}(\mathbf r_0)$ changes sign continuously near $\alpha=2.221$, with the sign taken from the truncated plane-wave problem. In return it gives every flat-band wave function in terms of $\psi_K$.

The second route assumes instead that $D_k$ has a zero mode at one momentum other than $K$ and $K'$, read from singular values of the truncated problem. It uses Fredholm theory and the closed momentum torus, and it needs no knowledge of where $\psi_K$ vanishes.

\textbf{Student.} Then my infinitely many conditions were never independent.

\textbf{Lecturer.} Right. In the first route they reduce to one real number at $\mathbf r_0$, and in the second to one zero mode at a single generic momentum.